Threshold and tunnelling fluctuation from oxide-thickness roughness: HfO₂ on a SiO₂ interlayer

A gate stack whose layers vary in thickness gives each transistor its own threshold voltage and raises the mean gate current. For a single oxide with rms roughness Δ and correlation length Λ, the two results are

  σ_VT = (Q_d/ε_ox) Δ Λ √(π/(LW))
  ⟨J⟩/J₀ = exp(2κ²Δ²)

This page derives both for two layers with separate roughness. The single-oxide forms follow by dropping one layer.


1. Premises and notation

Layer 1 is the SiO₂ interlayer on silicon and layer 2 is the HfO₂ on top of it, under a metal gate. The index j stands for 1 or 2. The gate area is a rectangle of length L and width W, and r is a position in its plane.

(a) Roughness. The local thickness is t_j(r) = t̄_j + δ_j(r). Each δ_j is a Gaussian random field of zero mean with covariance

  ⟨δ_j(r) δ_j(r′)⟩ = C_j(|r − r′|),  C_j(r) = Δ_j² exp(−r²/Λ_j²).

Δ_j is therefore the standard deviation of the thickness, and Λ_j is the distance at which the covariance has fallen to 1/e of its value at r = 0. The fields δ₁ and δ₂ are independent. The independent quantities are thus the two layer thicknesses, not the heights of the interfaces.

(b) Electrostatics. The transistor is an n-channel device on uniformly doped p-type silicon with acceptor density N_A, with source and body at the same potential. At each r the potential is found from the depth direction alone. The insulators and their interfaces hold no charge. Local threshold is reached at a fixed band bending ψ_T, where the depletion approximation is used and the inversion charge is left out.

(c) Device threshold. The threshold voltage of the transistor is the area average of the local one. Together, (b) and (c) form the classical local model.

(d) Tunnelling. Carriers cross the stack straight through at each r. Each layer is a rectangular barrier of height B_j and effective mass m_j, so the decay constant is κ_j = √(2m_jB_j)/ħ. The local current density is

  J(r) = J_s exp(−2κ₁t₁(r) − 2κ₂t₂(r)),

with J_s independent of thickness. The gate current density of the device is the area average of J(r).

(e) Size. Where a large-area limit is taken, both L and W are much larger than Λ₁ and Λ₂.


2. Local threshold voltage

In a depletion layer of width w, the field at depth z is qN_A(w − z)/ε_s. Its integral from 0 to w is the band bending:

  ψ_T = qN_A w²/(2ε_s).

The magnitude of the depletion charge per area is Q_d = qN_A w. Eliminating w gives

  Q_d = √(2 ε_s q N_A ψ_T),

which contains no insulator thickness.

By Gauss's law the electric displacement in the insulators has magnitude Q_d. It is the same in both layers because no charge lies between them. Layer j therefore drops the voltage Q_d t_j/ε_j, and

  V_T(r) = V_FB + ψ_T + Q_d [t₁(r)/ε₁ + t₂(r)/ε₂].

The flat-band voltage V_FB does not depend on thickness, since the insulators are free of charge. Averaging over the area, with a bar for the area average, gives the deviation of one device from the ensemble mean:

  δV_T = Q_d (δ̄₁/ε₁ + δ̄₂/ε₂).

This is linear in the fluctuations, so roughness leaves the ensemble mean of V_T at its smooth-layer value.


3. Variance of the area-averaged thickness

The layer index is dropped in this section. The variance of the area average is a double integral over pairs of points:

  ⟨δ̄²⟩ = (1/(LW)²) ∫∫ C(|r − r′|) d²r d²r′.

The Gaussian covariance is a product of a factor in x − x′ and a factor in y − y′, so the integral splits into two of the same kind. Along the length, pairs with separation u = x − x′ occur with weight L − |u|. Substituting |u| = sL, the length factor becomes f(L/Λ), where

  f(x) = 2 ∫₀¹ (1 − s) exp(−x²s²) ds.

The two parts of the integral are

  ∫₀¹ exp(−x²s²) ds = √π erf(x)/(2x)
  ∫₀¹ s exp(−x²s²) ds = [1 − exp(−x²)]/(2x²)

so that

  f(x) = √π erf(x)/x − [1 − exp(−x²)]/x²
  ⟨δ̄²⟩ = Δ² f(L/Λ) f(W/Λ).

For large x, erf(x) tends to 1 and the second term falls faster than the first, so x f(x) → √π. With both sides long compared with Λ,

  ⟨δ̄²⟩ → π Δ² Λ²/(LW).

Two consequences follow:

• Since erf(x) < 1 and the subtracted term is positive, f(x) < √π/x. The limiting formula is an upper bound on the variance for every L and W.

• A large area alone does not suffice. For x → 0, f(x) → 1, so a device with W ≪ Λ ≪ L has the variance √π Δ²Λ/L instead. This is why premise (e) is set on L and W separately.


4. Threshold fluctuation of the stack

Squaring δV_T and averaging leaves no cross term, because δ₁ and δ₂ are independent with zero mean. Hence

  σ_VT² = Q_d² [⟨δ̄₁²⟩/ε₁² + ⟨δ̄₂²⟩/ε₂²],

and in the large-area limit

  σ_VT = Q_d √(π/(LW)) √[(Δ₁Λ₁/ε₁)² + (Δ₂Λ₂/ε₂)²].

Each layer enters through the product Δ_jΛ_j divided by its permittivity. With one layer alone this is (Q_d/ε_ox) Δ Λ √(π/(LW)).


5. Mean tunnelling current

Let J₀ be the current density of the smooth stack with thicknesses t̄₁ and t̄₂. Then

  J(r)/J₀ = exp(−2κ₁δ₁(r)) exp(−2κ₂δ₂(r)).

At a single point, δ is a Gaussian variable of standard deviation Δ, so for one layer

  ⟨exp(−2κδ)⟩ = (1/(√(2π) Δ)) ∫ exp[−2κδ − δ²/(2Δ²)] dδ,

taken over all δ. Completing the square in the exponent gives

  −2κδ − δ²/(2Δ²) = −(δ + 2κΔ²)²/(2Δ²) + 2κ²Δ².

The shifted Gaussian integrates to one, which leaves exp(2κ²Δ²). By independence the factors of the two layers multiply:

  ⟨J⟩/J₀ = exp(2κ₁²Δ₁² + 2κ₂²Δ₂²).

The ensemble mean of an area average equals the mean at a point, so this factor holds for any L and W and does not contain Λ₁ or Λ₂.

The completed square has two further uses:

• Since 2κ²Δ² = 2κ · κΔ², the mean current is that of a smooth stack with each layer thinner by κ_jΔ_j².

• The contributions to the mean are distributed in δ_j as a Gaussian centred at −2κ_jΔ_j². A Gaussian field also admits negative thicknesses, which have no physical meaning. Their share of the calculated mean is

  η_j = ½ erfc[(t̄_j − 2κ_jΔ_j²)/(√2 Δ_j)],

and this must be small for the result to be used.


6. Device-to-device spread of the tunnelling current

Take two points a distance r apart. The sum δ_j(r₁) + δ_j(r₂) is Gaussian with variance 2Δ_j² + 2C_j(r). The average found in section 5, applied to this sum, gives

  ⟨exp{−2κ_j[δ_j(r₁) + δ_j(r₂)]}⟩ = exp[4κ_j²Δ_j² + 4κ_j²C_j(r)].

Dividing by the squared mean removes the first term of the exponent. With s_j = 4κ_j²Δ_j², the covariance of J/⟨J⟩ is

  K(r) = exp[s₁ exp(−r²/Λ₁²) + s₂ exp(−r²/Λ₂²)] − 1.

The pair counting of section 3 applies to K as well. For L and W much larger than Λ₁ and Λ₂, the weights (1 − |u|/L)(1 − |v|/W) tend to 1 wherever K contributes, and

  (σ_J/⟨J⟩)² → (1/(LW)) ∫ K(r) d²r.

With w = r²/Λ₂² the area element 2πr dr becomes πΛ₂² dw, so

  (σ_J/⟨J⟩)² → (πΛ₂²/(LW)) ∫₀^∞ {exp[s₁ exp(−w Λ₂²/Λ₁²) + s₂ exp(−w)] − 1} dw.

The relative spread falls as 1/√(LW), while the raised mean stays. Enlarging the gate area therefore averages out the differences between devices but not the extra current.


7. Numerical illustration

Consider a gate with L = 50 nm and W = 100 nm, an interlayer of mean thickness 0.8 nm and an HfO₂ layer of mean thickness 2 nm. All other parameters are assumed, so the results belong to this model stack and not to measured films.

Assumed for the silicon: N_A = 4 × 10¹⁸ cm⁻³, relative permittivity 12 and ψ_T = 1 V.

Assumed for the layers:

  SiO₂ interlayer: relative permittivity 4, Δ₁ = 0.1 nm, Λ₁ = 2 nm, m₁ = 0.5 electron masses, B₁ = 3 eV
  HfO₂: relative permittivity 20, Δ₂ = 0.2 nm, Λ₂ = 4 nm, m₂ = 0.2 electron masses, B₂ = 1.5 eV

Threshold. The depletion charge is Q_d/q = 7.28 × 10¹² cm⁻². In the large-area limit the interlayer alone gives 1.65 mV and the HfO₂ alone 1.32 mV. Added in squares, they give

  σ_VT = 2.12 mV.

With the finite-size function f in place of its limit, the value is 2.07 mV, which lies below the limit as section 3 requires. The interlayer contributes more although its product ΔΛ is smaller, because its permittivity is lower.

Tunnelling. The decay constants are κ₁ = 6.27 nm⁻¹ and κ₂ = 2.81 nm⁻¹. The interlayer raises the mean current by a factor 2.20 and the HfO₂ by a factor 1.88, together

  ⟨J⟩/J₀ = 4.13.

A smooth stack would carry the same mean current if its interlayer were thinner by 0.0627 nm and its HfO₂ by 0.112 nm. Negative thicknesses account for a share of at most η₁ + η₂ = 7.6 × 10⁻¹² of the calculated mean. The large-area formula of section 6 gives a relative spread between devices of σ_J/⟨J⟩ = 0.191.